# The Blech threshold from zero electromigration flux and sustainable stress: a program that tests the result

```python
"""
Result under test: electromigration in a line of length L stops when
    j*L <= Omega*dsigma_max/(Z*e*rho),
where dsigma_max depends on the boundary conditions:
    closed line, uniform initial stress s0: 2*min(s_t - s0, s_c + s0)
    stress-free stripe with free cathode edge: s_c
Symbols: j current density (magnitude), Z magnitude of effective charge number,
rho resistivity, Omega atomic volume, s_t tensile limit, s_c compressive limit
(magnitude), B effective modulus, D diffusivity, T temperature,
G = Z*e*rho*j/Omega the stress gradient that balances the electron wind.
x runs from cathode (0) to anode (L); tension is positive. SI units inside.
"""
import numpy as np
from scipy.constants import e, k
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

Z, rho, Omega = 4.0, 3e-8, 1.2e-29
j, T, D, B = 2e10, 500.0, 1e-16, 50e9
s_t, s_c, s0 = 200e6, 400e6, 50e6
L_short, L_long = 8e-6, 15e-6
MPa, um = 1e6, 1e-6

G = Z * e * rho * j / Omega
kappa = D * B * Omega / (k * T)


def product_limit(dsigma):
    return Omega * dsigma / (Z * e * rho)


def closed_window(initial):
    return 2 * min(s_t - initial, s_c + initial)


# --- Test 1: hopping model built from elastic energy, run to rest ---------
n_sites = 20
bond_rates = np.random.default_rng(3).uniform(0.3, 3.0, n_sites - 1)


def energy_per_atom(excess, initial):
    return Omega * (initial - B * excess) ** 2 / (2 * B)


def resting_end_stresses(length, initial, temperature):
    """End stresses after atoms have hopped until the line is at rest."""
    wind_work = Z * e * rho * j * length / n_sites
    step = 1e-4

    def rate(_, excess):
        mu = (energy_per_atom(excess + step, initial)
              - energy_per_atom(excess - step, initial)) / (2 * step)
        drive = (wind_work - np.diff(mu)) / (2 * k * temperature)
        hops = 2 * bond_rates * np.sinh(drive)
        return -np.diff(np.concatenate(([0.0], hops, [0.0])))

    run = solve_ivp(rate, (0, 60), np.zeros(n_sites), method="BDF",
                    rtol=1e-8, atol=1e-11)
    assert run.success
    stress = initial - B * run.y[:, -1]
    return (1.5 * stress[0] - 0.5 * stress[1],
            1.5 * stress[-1] - 0.5 * stress[-2])


def margin(length, initial, temperature):
    cathode, anode = resting_end_stresses(length, initial, temperature)
    return min(s_t - cathode, anode + s_c) / MPa


hopping_rows = []
for initial, temperature in ((s0, 500.0), (-100e6, 500.0),
                             (-150e6, 500.0), (s0, 400.0)):
    L_found = brentq(margin, 2e-6, 40e-6, args=(initial, temperature),
                     xtol=1e-11)
    predicted = product_limit(closed_window(initial))
    assert abs(j * L_found / predicted - 1) < 1e-4
    hopping_rows.append((initial, temperature, j * L_found, predicted))

# --- Test 2: transient of the closed line ---------------------------------
# Scaled: u = (stress - s0)/(G L), position in L, time in L^2/kappa.
n_cells = 200
h = 1.0 / n_cells
system = np.zeros((n_cells + 1, n_cells + 1))
for left in range(n_cells - 1):
    right = left + 1
    # face flux = (u_right - u_left)/h + 1; atoms leaving raise the tension
    for cell, sign in ((left, 1.0), (right, -1.0)):
        system[cell, right] += sign / h**2
        system[cell, left] -= sign / h**2
        system[cell, -1] += sign / h
start = np.zeros(n_cells + 1)
start[-1] = 1.0


def cathode_series(tau):
    n = np.arange(1, 400, 2)
    return 0.5 - np.sum(4 / (n * np.pi)**2 * np.exp(-(n * np.pi)**2 * tau))


propagator = expm(0.02 * system)
state, previous = start.copy(), 0.0
for count in range(1, 41):
    state = propagator @ state
    cathode = state[0] + h / 2
    assert previous < cathode < 0.5
    assert np.max(np.diff(state[:-1])) < 1e-12
    assert abs(cathode - cathode_series(0.02 * count)) < 1e-3
    previous = cathode

needed = (s_t - s0) / (G * L_long)
tau_fail = brentq(lambda tau: cathode_series(tau) - needed, 1e-3, 2.0)
simulated = (expm(tau_fail * system) @ start)[0] + h / 2
stress_at_fail = s0 + G * L_long * simulated
assert abs(stress_at_fail - s_t) < 0.5 * MPa
t_fail = tau_fail * L_long**2 / kappa


# --- Test 3: stripe with free cathode edge and yielding anode -------------
def run_stripe(length):
    """Return final edge velocity and total edge shift of the stripe."""
    cells = 60
    width = 1.0 / cells
    cap = s_c / (G * length)

    def rate(_, y):
        u = y[:-1]
        flux = np.empty(cells + 1)
        flux[0] = 2 * u[0] / width + 1
        flux[1:-1] = np.diff(u) / width + 1
        flux[-1] = max(0.0, 2 * (-cap - u[-1]) / width + 1)
        return np.append(np.diff(flux) / width, flux[0])

    run = solve_ivp(rate, (0, 8), np.zeros(cells + 1), method="BDF",
                    rtol=1e-7, atol=1e-9)
    assert run.success
    final_flux = rate(0, run.y[:, -1])[-1]
    velocity = D * Omega * G / (k * T) * final_flux
    return velocity, G * length**2 / B * run.y[-1, -1]


v_wind = D * Z * e * rho * j / (k * T)
v_long = D * Omega / (k * T) * (G - s_c / L_long)
shift_short = G * L_short**2 / (2 * B)
v_long_sim, _ = run_stripe(L_long)
v_short_sim, shift_sim = run_stripe(L_short)
assert abs(v_long_sim / v_long - 1) < 1e-3
assert abs(v_short_sim) < 1e-4 * v_wind
assert abs(shift_sim / shift_short - 1) < 1e-3

# --- Worked example -------------------------------------------------------
print(f"effective charge number magnitude Z: {Z:.0f}")
print(f"resistivity: {rho * 1e8:.1f} microohm cm")
print(f"atomic volume: {Omega * 1e27:.4f} nm^3")
print(f"current density: {j * 1e-10:.1f} MA/cm^2")
print(f"temperature: {T:.0f} K")
print(f"diffusivity: {D:.1e} m^2/s")
print(f"effective modulus: {B * 1e-9:.0f} GPa")
print(f"tensile limit: {s_t / MPa:.0f} MPa")
print(f"compressive limit: {s_c / MPa:.0f} MPa")
print(f"initial stress, closed line: {s0 / MPa:.0f} MPa")
print(f"wind force per atom: {Z * e * rho * j:.4e} N")
print(f"balancing stress gradient G: {G / MPa * um:.3f} MPa/um")
print(f"stress diffusivity kappa: {kappa:.4e} m^2/s")
for name, window in (("closed line", closed_window(s0)),
                     ("free-edge stripe", s_c),
                     ("upper bound, sum of limits", s_t + s_c)):
    limit = product_limit(window)
    print(f"{name}: stress difference {window / MPa:.0f} MPa")
    print(f"  threshold jL: {limit / 100:.1f} A/cm = {limit:.4e} A/m")
    print(f"  critical length: {limit / j / um:.3f} um")
print("hopping model, closed line: threshold found | formula")
for initial, temperature, found, predicted in hopping_rows:
    print(f"  initial {initial / MPa:.0f} MPa, {temperature:.0f} K: "
          f"{found / 100:.1f} | {predicted / 100:.1f} A/cm")
for length in (L_short, L_long):
    print(f"line of {length / um:.0f} um: jL = {j * length / 100:.0f} A/cm, "
          f"GL = {G * length / MPa:.1f} MPa")
    print(f"  closed, zero-flux cathode stress: "
          f"{(s0 + G * length / 2) / MPa:.1f} MPa")
    print(f"  closed, zero-flux anode stress: "
          f"{(s0 - G * length / 2) / MPa:.1f} MPa")
print(f"long closed line, L^2/kappa: {L_long**2 / kappa / 3600:.3f} h")
print(f"long closed line, time to tensile limit: {t_fail / 3600:.3f} h")
print(f"  simulated cathode stress then: {stress_at_fail / MPa:.2f} MPa")
print(f"short stripe, anode stress at rest: {-G * L_short / MPa:.1f} MPa")
print(f"short stripe, edge shift, formula: {shift_short * 1e9:.2f} nm")
print(f"short stripe, edge shift, simulated: {shift_sim * 1e9:.2f} nm")
print(f"drift velocity without back stress: {v_wind * 3.6e12:.3f} nm/h")
print(f"long stripe, drift velocity, formula: {v_long * 3.6e12:.3f} nm/h")
print(f"long stripe, drift, simulated: {v_long_sim * 3.6e12:.3f} nm/h")
print("tests ok")
```

Output:

```
effective charge number magnitude Z: 4
resistivity: 3.0 microohm cm
atomic volume: 0.0120 nm^3
current density: 2.0 MA/cm^2
temperature: 500 K
diffusivity: 1.0e-16 m^2/s
effective modulus: 50 GPa
tensile limit: 200 MPa
compressive limit: 400 MPa
initial stress, closed line: 50 MPa
wind force per atom: 3.8452e-16 N
balancing stress gradient G: 32.044 MPa/um
stress diffusivity kappa: 8.6916e-15 m^2/s
closed line: stress difference 300 MPa
  threshold jL: 1872.5 A/cm = 1.8725e+05 A/m
  critical length: 9.362 um
free-edge stripe: stress difference 400 MPa
  threshold jL: 2496.6 A/cm = 2.4966e+05 A/m
  critical length: 12.483 um
upper bound, sum of limits: stress difference 600 MPa
  threshold jL: 3744.9 A/cm = 3.7449e+05 A/m
  critical length: 18.725 um
hopping model, closed line: threshold found | formula
  initial 50 MPa, 500 K: 1872.5 | 1872.5 A/cm
  initial -100 MPa, 500 K: 3744.9 | 3744.9 A/cm
  initial -150 MPa, 500 K: 3120.8 | 3120.8 A/cm
  initial 50 MPa, 400 K: 1872.5 | 1872.5 A/cm
line of 8 um: jL = 1600 A/cm, GL = 256.3 MPa
  closed, zero-flux cathode stress: 178.2 MPa
  closed, zero-flux anode stress: -78.2 MPa
line of 15 um: jL = 3000 A/cm, GL = 480.7 MPa
  closed, zero-flux cathode stress: 290.3 MPa
  closed, zero-flux anode stress: -190.3 MPa
long closed line, L^2/kappa: 7.191 h
long closed line, time to tensile limit: 0.560 h
  simulated cathode stress then: 200.00 MPa
short stripe, anode stress at rest: -256.3 MPa
short stripe, edge shift, formula: 20.51 nm
short stripe, edge shift, simulated: 20.51 nm
drift velocity without back stress: 20.053 nm/h
long stripe, drift velocity, formula: 3.365 nm/h
long stripe, drift, simulated: 3.365 nm/h
tests ok
```
